# Proton uptake from steam in acceptor-doped perovskite oxides: test program

```python
"""Proton concentration in an acceptor-doped perovskite oxide under steam.

Result under test: with H2O + V + O = 2 OH on three oxygen sites per formula
unit and S fixed acceptors per formula unit, the proton concentration h obeys
    (kappa - 4) h^2 - 6 kappa h + kappa S (6 - S) = 0,   kappa = K p,
and tends to S when kappa is much larger than 2 S / (3 - S).
Symbols: h, v, o = OH, vacancy and oxygen concentrations per formula unit;
K = equilibrium constant; p = steam pressure in units of 1 bar.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln

K_EV = const.k / const.e          # Boltzmann constant in eV/K


def proton_formula(kappa, S):
    """Physical root of the quadratic, in the form regular at kappa = 4."""
    root = np.sqrt(kappa**2 * (3 - S)**2 + 4 * kappa * S * (6 - S))
    return kappa * S * (6 - S) / (3 * kappa + root)


def solve_activities(kappa, S, near=0.0, t=1.0, u=1.0, hole_factor=0.0):
    """Neutrality solved in the site activities a = h/o and b = v/o.

    near: number of acceptor-neighbour oxygen sites per formula unit;
    t, u: their extra Boltzmann factors for OH and for a vacancy;
    hole_factor: squared hole concentration divided by b.
    Returns h, v and the hole concentration.
    """
    def contents(log_a):
        a = np.exp(log_a)
        b = a * a / kappa
        far_sum = 1 + a + b
        near_sum = 1 + t * a + u * b
        h = (3 - near) * a / far_sum + near * t * a / near_sum
        v = (3 - near) * b / far_sum + near * u * b / near_sum
        return h, v, np.sqrt(hole_factor * b)

    def excess_charge(log_a):
        h, v, holes = contents(log_a)
        return h + 2 * v + holes - S

    return contents(brentq(excess_charge, -50, 30, xtol=1e-13))


def finite_crystal(kappa, S, cells, stiffness=0.0):
    """Mean h from the explicit sum over the number of absorbed molecules.

    stiffness * h^2 is an elastic energy per formula unit divided by kT.
    """
    acceptors = int(round(S * cells))
    water = np.arange(acceptors // 2 + 1)
    n_h = 2 * water
    n_v = acceptors // 2 - water
    n_o = 3 * cells - n_h - n_v
    log_w = water * np.log(kappa) - gammaln(n_h + 1) - gammaln(n_v + 1)
    log_w -= gammaln(n_o + 1) + cells * stiffness * (n_h / cells)**2
    weight = np.exp(log_w - log_w.max())
    return np.sum(weight * n_h) / np.sum(weight) / cells


def trapped_crystal(kappa, S, cells, near, t, u):
    """Mean h from a partition function built up site by site."""
    charge = int(round(S * cells))
    near_sites = int(round(near * cells))
    scale = 0.03                  # rescales the charge variable only

    def log_z(log_kappa):
        z = np.zeros(charge + 1)
        z[0] = 1.0
        for site in range(3 * cells):
            is_near = site < near_sites
            w1 = scale * np.exp(log_kappa / 2) * (t if is_near else 1.0)
            w2 = scale**2 * (u if is_near else 1.0)
            new = z.copy()
            new[1:] += w1 * z[:-1]
            new[2:] += w2 * z[:-2]
            z = new
        return np.log(z[charge])

    step = 1e-3
    slope = log_z(np.log(kappa) + step) - log_z(np.log(kappa) - step)
    return 2 * slope / (2 * step) / cells


def kappa_for_filling(f, S):
    return 4 * f**2 * S / ((1 - f) * (6 - S - f * S))


# ---- tests of the quadratic, its root and its limits ----
cells = 20000
worst_lattice = 0.0
for S_test in (0.1, 0.3, 1.0):
    for kap in (1e-3, 0.04, 0.5, 4.0, 50.0):
        h_form = proton_formula(kap, S_test)
        h_act = solve_activities(kap, S_test)[0]
        assert abs(h_form - h_act) < 1e-10
        # a finite crystal differs by a few particles at most
        diff = abs(h_form - finite_crystal(kap, S_test, cells))
        worst_lattice = max(worst_lattice, diff)
        assert diff < 3 / cells
        roots = np.roots([kap - 4, -6 * kap, kap * S_test * (6 - S_test)])
        inside = [r for r in roots if 0 < r < S_test]
        assert len(inside) == 1 and abs(inside[0] - h_form) < 1e-9
        d = 1e-4
        up = solve_activities(kap * np.exp(d), S_test)[0]
        down = solve_activities(kap * np.exp(-d), S_test)[0]
        slope_num = np.log(up / down) / (2 * d)
        slope_form = 1 / (2 + h_form / (S_test - h_form)
                          + h_form / (6 - S_test - h_form))
        assert abs(slope_num - slope_form) < 1e-6
    low = solve_activities(1e-10, S_test)[0]
    assert abs(low / (0.5 * np.sqrt(1e-10 * S_test * (6 - S_test))) - 1) < 1e-3
    missing = 2 * solve_activities(1e6, S_test)[1]
    assert abs(missing * 1e6 * (3 - S_test) / (2 * S_test**2) - 1) < 1e-4
    for f in (0.5, 0.9, 0.99):
        h_f = solve_activities(kappa_for_filling(f, S_test), S_test)[0]
        assert abs(h_f / S_test - f) < 1e-9


def proton_dilute(kappa, S):
    c = 1.5 * kappa
    return 2 * c * S / (c + np.sqrt(c * c + 4 * c * S))


def dilute_error(S):
    kap = 0.36 * S
    return proton_dilute(kap, S) / solve_activities(kap, S)[0] - 1


# the dilute error must be of first order in S
assert abs(dilute_error(0.02) / dilute_error(0.01) - 2) < 0.1

# ---- worked example: rough values for Y-doped barium zirconate ----
S = 0.10
dH, dS = -0.80, -0.90e-3          # eV and eV/K per water molecule
T = 600 + const.zero_Celsius
p = 0.03                          # bar
edge = 0.42e-9                    # m
film = 100e-9                     # m
kT = K_EV * T
volume = edge**3


def K_of_T(temp):
    return np.exp(dS / K_EV - dH / (K_EV * temp))


K = K_of_T(T)
kappa = K * p
h = proton_formula(kappa, S)
v = (S - h) / 2
to_cm3 = 1e-6 / volume

# ---- neglected effect: holes from oxidation of vacancies ----
G_ox, p_O2 = 0.80, 0.2            # eV and bar
hole_factor = np.exp(-G_ox / kT) * np.sqrt(p_O2)
h_hole, _, holes = solve_activities(kappa, S, hole_factor=hole_factor)
assert abs(h_hole - proton_formula(kappa, S - holes)) < 1e-10

# ---- neglected effect: trapping next to acceptors ----
E_H, E_V = 0.20, 0.30             # eV, binding of a proton and of a vacancy
near = 6 * S                      # six oxygen neighbours, none shared
t, u = np.exp(E_H / kT), np.exp(E_V / kT)
h_trap_both = solve_activities(kappa, S, near, t, u)[0]
h_trap_H = solve_activities(kappa, S, near, t, 1.0)[0]
h_trap_V = solve_activities(kappa, S, near, 1.0, u)[0]
small = 3000
for tt, uu, value in ((t, u, h_trap_both), (t, 1.0, h_trap_H),
                      (1.0, u, h_trap_V)):
    assert abs(trapped_crystal(kappa, S, small, near, tt, uu) - value) < 3 / small
    assert abs(solve_activities(1e8, S, near, tt, uu)[0] / S - 1) < 1e-5

# ---- neglected effect: film clamped by its substrate, unstrained when dry ----
modulus, beta = 250e9, 0.02       # Pa, and linear strain per unit of h
stiff = modulus * volume * beta**2 / (const.k * T)
h_clamp = brentq(
    lambda x: x - proton_formula(kappa * np.exp(-4 * stiff * x), S), 0, S)
assert abs(h_clamp - finite_crystal(kappa, S, cells, stiff)) < 3 / cells
assert abs(h_clamp - h) > 6 / cells     # the test can tell the two apart

# ---- neglected effect: depletion layers at the two film surfaces ----
eps_r, phi = 60.0, 0.30           # relative permittivity and volts
eps = eps_r * const.epsilon_0
N_A = S / volume
width = np.sqrt(2 * eps * phi / (const.e * N_A))
drop = quad(lambda x: const.e * N_A * (width - x) / eps, 0, width)[0]
assert abs(drop / phi - 1) < 1e-9

# ---- neglected effect: non-ideal steam, van der Waals gas ----
T_c, p_c = 647.1, 220.6e5         # critical point of water, K and Pa
a_w = 27 * (const.R * T_c)**2 / (64 * p_c)
b_w = const.R * T_c / (8 * p_c)
RT = const.R * T


def molar_volume(pressure):
    r = np.roots([pressure, -(pressure * b_w + RT), a_w, -a_w * b_w])
    return max(r[np.abs(r.imag) < 1e-9 * np.abs(r)].real)


p_high = 100.0                    # bar
ln_phi = quad(lambda q: molar_volume(q) / RT - 1 / q, 1e3, p_high * 1e5)[0]
virial = (b_w - a_w / RT) * p_high * 1e5 / RT
assert abs(ln_phi / virial - 1) < 0.05  # next virial term is a few percent
fug = np.exp(ln_phi)
gap_ideal = 1 - proton_formula(K * p_high, S) / S
gap_real = 1 - proton_formula(K * p_high * fug, S) / S

# ---- printed numbers ----
print(f"acceptors S = {S:.2f} per formula unit")
print(f"dH = {dH:.2f} eV, dS = {dS*1e3:.2f} meV/K per H2O")
print(f"T = {T:.2f} K, kT = {kT:.5f} eV, steam p = {p:.2f} bar")
print(f"K = {K:.4f}, kappa = {kappa:.5f} (no unit)")
print(f"protons h = {h:.5f} per formula unit, h/S = {h/S:.4f}")
print(f"vacancies v = {v:.5f}, oxygen o = {3-h-v:.5f} per formula unit")
print(f"cell edge = {edge*1e9:.2f} nm, volume = {volume*1e27:.5f} nm3")
print(f"acceptor density = {S*to_cm3:.3e} cm^-3")
print(f"proton density = {h*to_cm3:.3e} cm^-3")
print(f"saturation scale 2S/(3-S) = {2*S/(3-S):.5f} (no unit)")
print(f"same scale as pressure = {2*S/(3-S)/K:.4f} bar")
h_dil = proton_dilute(kappa, S)
print(f"dilute formula h = {h_dil:.5f}, error = {100*(h_dil/h-1):.2f} %")
print("pressure series at 600 C: p (bar), kappa, h, h/S, log slope")
for q in (0.001, 0.03, 0.3, 1.0, 10.0, 100.0):
    hq = proton_formula(K * q, S)
    sl = 1 / (2 + hq / (S - hq) + hq / (6 - S - hq))
    print(f"  {q:7.3f} {K*q:10.5f} {hq:.5f} {hq/S:.4f} {sl:.4f}")
for f in (0.5, 0.9, 0.99):
    print(f"pressure for h/S = {f:.2f}: {kappa_for_filling(f, S)/K:.4f} bar")
for celsius in (400, 600, 800):
    K_t = K_of_T(celsius + const.zero_Celsius)
    print(f"{celsius} C, {p:.2f} bar: K = {K_t:.4g}, "
          f"h/S = {proton_formula(K_t*p, S)/S:.4f}")
print(f"largest finite-crystal difference in h = {worst_lattice:.1e}")
print(f"finite crystal size = {cells} formula units")
print(f"holes: oxidation energy {G_ox:.2f} eV, O2 {p_O2:.1f} bar")
print(f"  holes = {holes:.2e} per f.u., h change = {100*(h_hole/h-1):.2f} %")
print(f"traps: proton {E_H:.2f} eV, vacancy {E_V:.2f} eV")
print(f"  neighbour sites = {near:.2f} per formula unit")
print(f"  both trapped: h/S = {h_trap_both/S:.4f}")
print(f"  protons only: h/S = {h_trap_H/S:.4f}")
print(f"  vacancies only: h/S = {h_trap_V/S:.4f}")
print(f"clamping: M = {modulus/1e9:.0f} GPa, strain per h = {beta:.2f}")
print(f"  energy per H2O = {4*stiff*h_clamp*kT*1e3:.2f} meV")
print(f"  clamped h = {h_clamp:.5f}, change = {100*(h_clamp/h-1):.2f} %")
print(f"depletion: {phi:.2f} V, relative permittivity {eps_r:.0f}")
print(f"  width = {width*1e9:.3f} nm; film = {film*1e9:.0f} nm")
print(f"  two layers take {100*2*width/film:.2f} % of the film")
print(f"steam at {p_high:.0f} bar: fugacity coefficient = {fug:.4f}")
print(f"  1-h/S ideal = {gap_ideal:.3e}, non-ideal = {gap_real:.3e}")
print("finished without a failed check")
```

Running it gives:

```
acceptors S = 0.10 per formula unit
dH = -0.80 eV, dS = -0.90 meV/K per H2O
T = 873.15 K, kT = 0.07524 eV, steam p = 0.03 bar
K = 1.2071, kappa = 0.03621 (no unit)
protons h = 0.05096 per formula unit, h/S = 0.5096
vacancies v = 0.02452, oxygen o = 2.92452 per formula unit
cell edge = 0.42 nm, volume = 0.07409 nm3
acceptor density = 1.350e+21 cm^-3
proton density = 6.878e+20 cm^-3
saturation scale 2S/(3-S) = 0.06897 (no unit)
same scale as pressure = 0.0571 bar
dilute formula h = 0.05139, error = 0.84 %
pressure series at 600 C: p (bar), kappa, h, h/S, log slope
    0.001    0.00121 0.01247 0.1247 0.4663
    0.030    0.03621 0.05096 0.5096 0.3281
    0.300    0.36214 0.08596 0.8596 0.1229
    1.000    1.20715 0.09486 0.9486 0.0488
   10.000   12.07146 0.09944 0.9944 0.0056
  100.000  120.71456 0.09994 0.9994 0.0006
pressure for h/S = 0.50: 0.0283 bar
pressure for h/S = 0.90: 0.4620 bar
pressure for h/S = 0.99: 5.5985 bar
400 C, 0.03 bar: K = 28.42, h/S = 0.9301
600 C, 0.03 bar: K = 1.207, h/S = 0.5096
800 C, 0.03 bar: K = 0.1664, h/S = 0.2366
largest finite-crystal difference in h = 7.1e-06
finite crystal size = 20000 formula units
holes: oxidation energy 0.80 eV, O2 0.2 bar
  holes = 3.00e-04 per f.u., h change = -0.20 %
traps: proton 0.20 eV, vacancy 0.30 eV
  neighbour sites = 0.60 per formula unit
  both trapped: h/S = 0.5261
  protons only: h/S = 0.8760
  vacancies only: h/S = 0.1967
clamping: M = 250 GPa, strain per h = 0.02
  energy per H2O = 9.06 meV
  clamped h = 0.04896, change = -3.92 %
depletion: 0.30 V, relative permittivity 60
  width = 1.214 nm; film = 100 nm
  two layers take 2.43 % of the film
steam at 100 bar: fugacity coefficient = 0.9378
  1-h/S ideal = 5.707e-04, non-ideal = 6.084e-04
finished without a failed check
```
